# Why odd rings remove an s-like band extremum in Weaire-Thorpe networks: test program

```python
# RESULT UNDER TEST
# In a finite connected network with four neighbours per atom, the matrix A/4
# (A = bond adjacency matrix, eigenvalues gamma) has the eigenvalue -1 if and
# only if there is no odd ring. In the Weaire-Thorpe model (V1 couples hybrids
# on one atom, V2 the two hybrids of one bond, both negative) gamma = -1 gives
# a pure s state at 3*V1 - V2, a band extremum of diamond; odd rings remove it.
# Other s-like levels: E = V1 +- R, R^2 = 4 V1^2 + V2^2 + 4 gamma V1 V2.
# Energies are in eV, measured from the hybrid energy.
from collections import deque
from math import gcd
import numpy as np
from scipy import constants

TETRAHEDRAL = np.array([(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)])


def diamond_network(cells):
    """Periodic cubic box; coordinates in quarters of the cubic cell edge."""
    box = 4 * cells
    sites, signs = [], []
    for x in range(cells):
        for y in range(cells):
            for z in range(cells):
                for base in [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]:
                    corner = np.array(base) + 4 * np.array((x, y, z))
                    for shift, sign in ((0, 1), (1, -1)):
                        sites.append(tuple(int(c) for c in (corner + shift) % box))
                        signs.append(sign)
    index = {site: n for n, site in enumerate(sites)}
    neighbours = []
    for site, sign in zip(sites, signs):
        ends = (np.array(site) + sign * TETRAHEDRAL) % box
        neighbours.append({index[tuple(int(c) for c in end)] for end in ends})
    return neighbours, np.array(signs)


def adjacency(neighbours):
    matrix = np.zeros((len(neighbours), len(neighbours)))
    for i, near in enumerate(neighbours):
        matrix[i, list(near)] = 1.0
    assert np.array_equal(matrix, matrix.T) and np.all(matrix.sum(axis=1) == 4)
    return matrix


def connectivity_eigenvalues(neighbours):
    return np.linalg.eigvalsh(adjacency(neighbours)) / 4


def inspect_network(neighbours):
    """Return (connected, free of odd rings) by two-colouring from atom 0."""
    colour, queue, even = {0: 1}, deque([0]), True
    while queue:
        i = queue.popleft()
        for j in neighbours[i]:
            if j not in colour:
                colour[j] = -colour[i]
                queue.append(j)
            elif colour[j] == colour[i]:
                even = False
    return len(colour) == len(neighbours), even


def in_short_ring(neighbours, a, b):
    """True if the bond a-b lies in a ring of three or four atoms."""
    for x in neighbours[a] - {b}:
        if b in neighbours[x]:
            return True
        for y in neighbours[x] - {a}:
            if b in neighbours[y]:
                return True
    return False


def switch_bonds(original, count, keep_even, seed):
    """Replace bonds i-k, j-l by i-l, j-k, with i and j close together.
    i, j bonded: odd rings appear. i, j second neighbours: rings stay even."""
    rng = np.random.default_rng(seed)
    nb = [set(near) for near in original]

    def pick(options):
        options = sorted(options)
        return options[int(rng.integers(len(options)))]

    done = 0
    for _ in range(200000):
        if done == count:
            break
        i = int(rng.integers(len(nb)))
        middle = pick(nb[i])
        j = pick(nb[middle] - {i}) if keep_even else middle
        k = pick(nb[i] - {j, middle})
        l = pick(nb[j] - {i, middle})
        if k == l or k in nb[j] or l in nb[i]:
            continue
        for a, b in ((i, k), (j, l)):
            nb[a].remove(b)
            nb[b].remove(a)
        for a, b in ((i, l), (j, k)):
            nb[a].add(b)
            nb[b].add(a)
        if in_short_ring(nb, i, l) or in_short_ring(nb, j, k):
            for a, b in ((i, l), (j, k)):
                nb[a].remove(b)
                nb[b].remove(a)
            for a, b in ((i, k), (j, l)):
                nb[a].add(b)
                nb[b].add(a)
            continue
        done += 1
    assert done == count
    return nb


def odd_walk(neighbours, start):
    """Shortest closed walk of odd length through one atom."""
    parent = {(start, 0): None}
    queue = deque([(start, 0)])
    while (start, 1) not in parent:
        i, parity = queue.popleft()
        for j in sorted(neighbours[i]):
            if (j, 1 - parity) not in parent:
                parent[(j, 1 - parity)] = (i, parity)
                queue.append((j, 1 - parity))
    state, steps = (start, 1), []
    while parent[state] is not None:
        steps.append(tuple(sorted((state[0], parent[state][0]))))
        state = parent[state]
    return steps


def hybrid_hamiltonian(neighbours, V1, V2, length_spread=0.0, seed=0):
    """All 4N hybrids; a bond of relative length d has coupling V2/d^2."""
    rng = np.random.default_rng(seed)
    label = {}
    for i, near in enumerate(neighbours):
        for j in sorted(near):
            label[(i, j)] = len(label)
    H = np.kron(np.eye(len(neighbours)), V1 * (np.ones((4, 4)) - np.eye(4)))
    for (i, j), n in label.items():
        if i < j:
            length = 1 + length_spread * rng.standard_normal()
            m = label[(j, i)]
            H[n, m] = H[m, n] = V2 / length**2
    return H


def root(gamma, V1, V2):
    return np.sqrt(4 * V1**2 + V2**2 + 4 * gamma * V1 * V2)


def predicted_levels(gammas, even, V1, V2):
    N = len(gammas)
    inner = gammas[1:-1] if even else gammas[:-1]
    R = root(inner, V1, V2)
    special = [3 * V1 + V2] + ([3 * V1 - V2] if even else [])
    flat = [-V1 + V2] * (N + int(even)) + [-V1 - V2] * (N + 1)
    return np.sort(np.concatenate([V1 + R, V1 - R, special, flat]))


def s_weight(vector):
    return np.sum(vector.reshape(-1, 4).sum(axis=1)**2) / 4


# Odd rings against the eigenvalue -1, over many small connected networks
even_count = odd_count = 0
for n in range(7, 21):
    for a in range(1, (n + 1) // 2):
        for b in range(a + 1, (n + 1) // 2):
            if gcd(gcd(a, b), n) != 1:
                continue
            net = [{(i + s) % n for s in (a, -a, b, -b)} for i in range(n)]
            connected, even = inspect_network(net)
            assert connected
            lowest = connectivity_eigenvalues(net)[0]
            assert (abs(lowest + 1) < 1e-10) == even
            even_count += even
            odd_count += not even
assert even_count > 0 and odd_count > 0
print("Small networks tested: even-ringed", even_count, ", with odd rings", odd_count)

five = [set(range(5)) - {i} for i in range(5)]
eight, _ = diamond_network(1)
gamma_five = connectivity_eigenvalues(five)[0]
gamma_eight = connectivity_eigenvalues(eight)[0]
separate = five + [{j + 5 for j in near} for near in eight]
gamma_separate = connectivity_eigenvalues(separate)[0]
assert not inspect_network(separate)[0] and abs(gamma_separate + 1) < 1e-10
print(f"Lowest gamma, 5 atoms all bonded to each other: {gamma_five:.4f}")
print(f"Lowest gamma, 8-atom periodic diamond cell: {gamma_eight:.4f}")
print(f"Lowest gamma, these two side by side, unconnected: {gamma_separate:.4f}")

# One bond switch in growing boxes, and a fixed density of switches
dilute, dense, dense_nets = [], [], {}
for cells in (2, 3, 4, 5):
    base, signs = diamond_network(cells)
    N = len(base)
    one = switch_bonds(base, 1, False, 10 + cells)
    assert inspect_network(one) == (True, False)
    dilute.append(1 + connectivity_eigenvalues(one)[0])
    assert 1e-8 < dilute[-1] <= 2 / N + 1e-12
    many = switch_bonds(base, N // 2, False, 20 + cells)
    assert inspect_network(many) == (True, False)
    dense.append(1 + connectivity_eigenvalues(many)[0])
    dense_nets[cells] = many
    print(f"N = {N}: 1+gamma_min, one switch {dilute[-1]:.6f} (bound 2/N {2 / N:.6f}),"
          f" N/2 switches {dense[-1]:.4f}")
assert np.all(np.diff(dilute) < 0)
assert dense[-1] > 5 * dilute[-1]

# The three 216-atom networks of the worked example
diamond, signs = diamond_network(3)
N = len(diamond)
odd_net = dense_nets[3]
even_net = switch_bonds(diamond, N // 2, True, 5)
assert inspect_network(diamond) == (True, True)
assert inspect_network(even_net) == (True, True)
changed = int(np.sum(adjacency(even_net) != adjacency(diamond)) // 4)
gam = {"diamond": connectivity_eigenvalues(diamond),
       "even": connectivity_eigenvalues(even_net),
       "odd": connectivity_eigenvalues(odd_net)}
assert abs(gam["diamond"][0] + 1) < 1e-10 and abs(gam["even"][0] + 1) < 1e-10
gamma_min = gam["odd"][0]
print(f"Example: atoms {N}, bond switches {N // 2}")
print(f"Bonds replaced in the even-ringed disordered control: {changed}")
print(f"gamma_min: diamond {gam['diamond'][0]:.4f}, even control {gam['even'][0]:.4f},"
      f" odd-ringed {gamma_min:.4f}")

# Bond-sum identity and the two bounds on 1 + gamma_min
A = adjacency(odd_net)
vector = np.linalg.eigh(A)[1][:, 0]
bond_list = [(i, j) for i in range(N) for j in odd_net[i] if i < j]
bond_sum = sum((vector[i] + vector[j])**2 for i, j in bond_list)
assert abs(bond_sum - 4 * (1 + gamma_min)) < 1e-10
like_bonds = sum(signs[i] == signs[j] for i, j in bond_list)
load, lengths = {}, []
for atom in range(N):
    steps = odd_walk(odd_net, atom)
    lengths.append(len(steps))
    for bond in steps:
        load[bond] = load.get(bond, 0) + len(steps)
W = max(load.values())
assert 1 / W <= 1 + gamma_min <= like_bonds / N
print(f"Shortest odd closed walk through an atom: {min(lengths)} to {max(lengths)} steps")
print(f"Bonds joining like sublattices f = {like_bonds}; largest bond load W = {W}")
print(f"Bounds: 1/W = {1 / W:.5f} <= 1+gamma_min = {1 + gamma_min:.5f}"
      f" <= f/N = {like_bonds / N:.5f}")

# Rough two-centre integrals for grey tin, and the hybrid couplings they give
Vss, Vsp, Vpp, Vpi = -1.3, 1.4, 2.1, -0.6
sp_separation = 6.6
V1_tin = -sp_separation / 4


def two_centre_block(direction):
    """Rows: s, px, py, pz on atom A; columns: the same on its neighbour B."""
    block = np.zeros((4, 4))
    block[0, 0] = Vss
    block[0, 1:] = Vsp * direction
    block[1:, 0] = -Vsp * direction
    block[1:, 1:] = np.outer(direction, direction) * (Vpp - Vpi) + Vpi * np.eye(3)
    return block


def hybrid(direction):
    return np.concatenate([[1.0], np.sqrt(3) * direction]) / 2


units = TETRAHEDRAL / np.sqrt(3)
hybrids_A = np.array([hybrid(u) for u in units])
hybrids_B = np.array([hybrid(-u) for u in units])
couplings = hybrids_A @ two_centre_block(units[0]) @ hybrids_B.T
V2_tin = couplings[0, 0]
assert abs(V2_tin - (Vss - 2 * np.sqrt(3) * Vsp - 3 * Vpp) / 4) < 1e-12
others = couplings.copy()
others[0, 0] = 0
largest_other = np.max(np.abs(others))
print(f"Rough tin inputs (eV): Vss {Vss}, Vsp {Vsp}, Vpp {Vpp}, Vpi {Vpi},"
      f" Ep-Es {sp_separation}")

# Spectra, lost extremum and half-filling gap in both regimes
tin_gap = None
for name, V1, V2 in (("Round set", -2.0, -5.0), ("Rough tin", V1_tin, V2_tin)):
    branch = 1 if abs(V2) > 2 * abs(V1) else -1
    extremum = 3 * V1 - V2
    levels, states = {}, {}
    for key, net in (("diamond", diamond), ("even", even_net), ("odd", odd_net)):
        levels[key], states[key] = np.linalg.eigh(hybrid_hamiltonian(net, V1, V2))
        expected = predicted_levels(gam[key], key != "odd", V1, V2)
        assert np.max(np.abs(levels[key] - expected)) < 1e-8
    for key in ("diamond", "even"):
        at = np.argmin(np.abs(levels[key] - extremum))
        assert abs(levels[key][at] - extremum) < 1e-8
        assert abs(s_weight(states[key][:, at]) - 1) < 1e-6
    assert np.min(np.abs(levels["odd"] - extremum)) > 1e-3
    R = root(gamma_min, V1, V2)
    edge = V1 + branch * R
    at = np.argmin(np.abs(levels["odd"] - edge))
    weight = s_weight(states["odd"][:, at])
    assert abs(weight - (1 + branch * (2 * V1 + gamma_min * V2) / R) / 2) < 1e-6
    gap = {key: e[2 * N] - e[2 * N - 1] for key, e in levels.items()}
    assert abs(gap["odd"] - (2 * V1 - V2 + R)) < 1e-8
    assert abs(gap["diamond"] - (2 * V1 - V2 + abs(2 * V1 - V2))) < 1e-8
    kind = "minimum of upper" if branch == 1 else "maximum of lower"
    print(f"{name}: V1 = {V1:.3f} eV, V2 = {V2:.3f} eV; lost state is {kind} s-like band")
    print(f"  diamond extremum 3V1-V2 = {extremum:.3f} eV, s weight 1 confirmed")
    print(f"  R(gamma_min) = {R:.3f} eV; odd-ringed edge = {edge:.3f} eV,"
          f" shift {edge - extremum:+.3f} eV")
    print(f"  s weight of the odd-ringed edge state = {weight:.3f}")
    print(f"  flat p-like levels: {-V1 + V2:.3f} eV and {-V1 - V2:.3f} eV")
    print(f"  half-filling gap: diamond {abs(gap['diamond']):.3f} eV,"
          f" even control {abs(gap['even']):.3f} eV, odd-ringed {gap['odd']:.3f} eV")
    if name == "Rough tin":
        tin_gap = gap["odd"]


# Neglected effects for the tin numbers: bands with all two-centre couplings
def crystal_hamiltonian(k, all_couplings):
    block = np.zeros((4, 4), complex)
    for n in range(4):
        if all_couplings:
            part = two_centre_block(units[n])
        else:
            part = V2_tin * np.outer(hybrids_A[n], hybrids_B[n])
        block += np.exp(1j * np.dot(k, TETRAHEDRAL[n])) * part
    site = np.diag([3 * V1_tin, -V1_tin, -V1_tin, -V1_tin])
    return np.block([[site, block], [block.conj().T, site]])


k_test = np.array([0.31, 0.47, -0.83])
g = abs(np.sum(np.exp(1j * TETRAHEDRAL @ k_test))) / 4
R_pair = root(np.array([g, -g]), V1_tin, V2_tin)
expected = np.sort(np.concatenate([V1_tin + R_pair, V1_tin - R_pair,
                                   [-V1_tin + V2_tin] * 2, [-V1_tin - V2_tin] * 2]))
found = np.linalg.eigvalsh(crystal_hamiltonian(k_test, False))
assert np.max(np.abs(found - expected)) < 1e-10

grid = np.arange(10) * np.pi / 10
bands = np.linalg.eigvalsh(np.array([crystal_hamiltonian((x, y, z), True)
                                     for x in grid for y in grid for z in grid]))
p_width = np.ptp(bands[:, 3])
centre_E, centre_v = np.linalg.eigh(crystal_hamiltonian((0, 0, 0), True))
s_part = np.abs(centre_v[0])**2 + np.abs(centre_v[4])**2
s_upper = np.max(centre_E[s_part > 0.99])
p_lower = np.min(centre_E[s_part < 0.01])

soc_splitting = 0.8
L = np.zeros((3, 3, 3), complex)
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    L[a, b, c], L[a, c, b] = -1j, 1j
spin = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]]) / 2
LS = np.linalg.eigvalsh(sum(np.kron(L[a], spin[a]) for a in range(3)))
soc_shift = soc_splitting * LS[-1] / (LS[-1] - LS[0])
assert abs(soc_shift - soc_splitting / 3) < 1e-12

spread = 0.02
disordered = np.linalg.eigvalsh(hybrid_hamiltonian(odd_net, V1_tin, V2_tin, spread, 3))
spread_gap = disordered[2 * N] - disordered[2 * N - 1]

tilt_degrees = 10.0
tilt = np.radians(tilt_degrees)
sideways = np.array([1, -1, 0]) / np.sqrt(2)
tilted = hybrid(np.cos(tilt) * units[0] + np.sin(tilt) * sideways)
tilt_change = tilted @ two_centre_block(units[0]) @ hybrids_B[0] - V2_tin

temperature = 250.0
thermal = constants.k * temperature / constants.e
print("Effects neglected by the model, sized for the rough tin numbers:")
print(f"  largest other nearest-neighbour hybrid coupling: {largest_other:.3f} eV")
print(f"  width of the top p-like valence band, all couplings: {p_width:.2f} eV")
print(f"  zone-centre s level minus p level: model {4 * V1_tin - 2 * V2_tin:.3f} eV,"
      f" all couplings {s_upper - p_lower:.3f} eV")
print(f"  spin-orbit splitting {soc_splitting} eV (rough) lifts p top by {soc_shift:.3f} eV")
print(f"  bond-length spread {100 * spread:.0f} % (rough): gap {tin_gap:.3f}"
      f" -> {spread_gap:.3f} eV")
print(f"  one hybrid tilted by {tilt_degrees:.0f} degrees: V2 changes by {tilt_change:+.3f} eV")
print(f"  thermal energy at {temperature:.0f} K: {thermal:.4f} eV")
print("finished without a failed check")
```

Printed output:

```
Small networks tested: even-ringed 30 , with odd rings 186
Lowest gamma, 5 atoms all bonded to each other: -0.2500
Lowest gamma, 8-atom periodic diamond cell: -1.0000
Lowest gamma, these two side by side, unconnected: -1.0000
N = 64: 1+gamma_min, one switch 0.015645 (bound 2/N 0.031250), N/2 switches 0.1792
N = 216: 1+gamma_min, one switch 0.004090 (bound 2/N 0.009259), N/2 switches 0.1412
N = 512: 1+gamma_min, one switch 0.001626 (bound 2/N 0.003906), N/2 switches 0.1369
N = 1000: 1+gamma_min, one switch 0.000804 (bound 2/N 0.002000), N/2 switches 0.1319
Example: atoms 216, bond switches 108
Bonds replaced in the even-ringed disordered control: 161
gamma_min: diamond -1.0000, even control -1.0000, odd-ringed -0.8588
Shortest odd closed walk through an atom: 5 to 7 steps
Bonds joining like sublattices f = 138; largest bond load W = 56
Bounds: 1/W = 0.01786 <= 1+gamma_min = 0.14115 <= f/N = 0.63889
Rough tin inputs (eV): Vss -1.3, Vsp 1.4, Vpp 2.1, Vpi -0.6, Ep-Es 6.6
Round set: V1 = -2.000 eV, V2 = -5.000 eV; lost state is minimum of upper s-like band
  diamond extremum 3V1-V2 = -1.000 eV, s weight 1 confirmed
  R(gamma_min) = 2.578 eV; odd-ringed edge = 0.578 eV, shift +1.578 eV
  s weight of the odd-ringed edge state = 0.557
  flat p-like levels: -3.000 eV and 7.000 eV
  half-filling gap: diamond 2.000 eV, even control 2.000 eV, odd-ringed 3.578 eV
Rough tin: V1 = -1.650 eV, V2 = -3.112 eV; lost state is maximum of lower s-like band
  diamond extremum 3V1-V2 = -1.838 eV, s weight 1 confirmed
  R(gamma_min) = 1.713 eV; odd-ringed edge = -3.363 eV, shift -1.526 eV
  s weight of the odd-ringed edge state = 0.683
  flat p-like levels: -1.462 eV and 4.762 eV
  half-filling gap: diamond 0.000 eV, even control 0.000 eV, odd-ringed 1.526 eV
Effects neglected by the model, sized for the rough tin numbers:
  largest other nearest-neighbour hybrid coupling: 0.304 eV
  width of the top p-like valence band, all couplings: 2.40 eV
  zone-centre s level minus p level: model -0.375 eV, all couplings -0.200 eV
  spin-orbit splitting 0.8 eV (rough) lifts p top by 0.267 eV
  bond-length spread 2 % (rough): gap 1.526 -> 1.328 eV
  one hybrid tilted by 10 degrees: V2 changes by +0.033 eV
  thermal energy at 250 K: 0.0215 eV
finished without a failed check
```
